**Thermal de-excitation through an exponential repulsion**

The program tests \(\langle P\rangle\approx4C\sqrt{2\pi s/3}\,e^{-3s/2}\), with \(s=[\mu(2\pi\omega L)^2/kT]^{1/3}\) and \(C=2\pi^2\mu^2\omega L^2\lambda^2/(m\hbar)\). Here \(\mu\) is the relative mass, \(m\) the oscillator mass, \(\omega\) its angular frequency, \(L\) the repulsion range and \(\lambda\) the share of the bond stretch that moves the struck end. It asserts agreement between the probability formula and integrated collision dynamics at three speeds, with the saturated form \(Pe^{-P}\) at the highest. Further assertions cover the stationary speed, the prefactor and its \(5/(18s)\) correction, the exponent on cooling by a factor of eight for two speed weights, and the average over impact parameters. Numerov wave functions test the mean-speed rule and the thermal factor due to energy exchange. For the example at 1000 K the output gives \(s=13.8\), a classical-path average of \(5.93\times10^{-6}\) and a quantum average of \(1.79\times10^{-5}\). Energy exchange lowers the local slope against \(T^{-1/3}\) from 202 to 170 K\(^{1/3}\), while the leading constant is 207 K\(^{1/3}\). The program also prints, without asserting them, the effects of nonlinear coupling, the speed gained in a shallow well (with the force during contact left unchanged), bond orientation and a longer range.

## Program and output

```python
"""
Result under test: for a harmonic diatomic struck through an exponential
repulsion V = V0 exp(-(x - lam*q)/L), the thermal 1->0 probability, to
first order in q and on a classical path, is
    <P> ~ 4 C sqrt(2 pi s/3) exp(-3 s/2),
    s = (mu (2 pi omega L)^2 / (k T))^(1/3),
so that its leading exponent is proportional to T^(-1/3).
Symbols: mu relative mass, m oscillator mass, omega angular frequency,
L range of the repulsion, lam share of the bond stretch q that moves the
struck end, v incoming speed, C = 2 pi^2 mu^2 omega L^2 lam^2/(m hbar).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

hbar, kB, eV = const.hbar, const.k, const.e
amu = const.atomic_mass
pi = np.pi

# Round model parameters
quantum = 0.2 * eV
omega = quantum / hbar
L = 0.02e-9
mu = 15 * amu
m = 8 * amu
lam = 0.5
T0 = 1000.0
pressure_torr = 10.0
diameter = 0.35e-9
well = 0.01 * eV
q0 = np.sqrt(hbar / (2 * m * omega))      # <0|q|1>


def prob(v, length=L):
    """First-order probability on a classical path."""
    C = 2 * pi**2 * mu**2 * omega * length**2 * lam**2 / (m * hbar)
    z = 2 * pi * omega * length / v
    return 4 * C * np.exp(-z) / (-np.expm1(-z))**2


def s_of(T):
    return (mu * (2 * pi * omega * L)**2 / (kB * T))**(1 / 3)


def v_star(T):
    return (2 * pi * omega * L * kB * T / mu)**(1 / 3)


def steepest(T):
    C = 2 * pi**2 * mu**2 * omega * L**2 * lam**2 / (m * hbar)
    s = s_of(T)
    return 4 * C * np.sqrt(2 * pi * s / 3) * np.exp(-1.5 * s)


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def average(function, T, power=1):
    """Normalized Maxwell average; power 1: normal flux, 2: 3D speeds."""
    v, w = nodes(0.0, 5 * v_star(T), 400)
    b = mu / (kB * T)
    norm = b if power == 1 else np.sqrt(2 / pi) * b**1.5
    return np.sum(w * norm * v**power * np.exp(-b * v**2 / 2) * function(v))


# --- Collision dynamics: Newton's equation plus oscillator wave function ---
def propagate(v, full_coupling=False, size=14):
    """Population moved from level 1 to level 0; time unit L/v."""
    root = np.sqrt(np.arange(1, size))
    q = q0 * (np.diag(root, 1) + np.diag(root, -1))
    if full_coupling:
        W = expm(lam * q / L) - np.eye(size)
    else:
        W = lam * q / L
    levels = omega * L / v * np.arange(size)
    strength = 0.5 * mu * v * L / hbar

    def rhs(t, y):
        X, U = y[0].real, y[1].real
        repulsion = np.exp(-X)
        c = y[2:]
        out = np.empty_like(y)
        out[0] = U
        out[1] = 0.5 * repulsion
        out[2:] = -1j * (levels * c + strength * repulsion * (W @ c))
        return out

    start = np.zeros(size + 2, complex)
    start[0], start[1], start[3] = 30.0, -np.sqrt(1 - np.exp(-30.0)), 1.0
    sol = solve_ivp(rhs, (0, 63), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    end = sol.y[:, -1]
    assert sol.success and abs(end[1].real - 1) < 1e-6
    assert abs(np.sum(abs(end[2:])**2) - 1) < 1e-5
    return abs(end[2])**2


vs, s0 = v_star(T0), s_of(T0)
P_dyn = propagate(vs)
P_slow = propagate(2200.0)
P_fast = propagate(4000.0)
assert abs(P_dyn / prob(vs) - 1) < 5e-3
assert abs(P_slow / prob(2200.0) - 1) < 5e-3
w_fast = prob(4000.0)
assert abs(P_fast / (w_fast * np.exp(-w_fast)) - 1) < 5e-3
P_full = propagate(vs, full_coupling=True)

# --- Stationary speed found by direct minimization ---
kT = kB * T0
found = minimize_scalar(
    lambda v: mu * v**2 / (2 * kT) + 2 * pi * omega * L / v,
    bounds=(300, 9000), method="bounded", options={"xatol": 1e-4})
assert abs(found.x / vs - 1) < 1e-5
assert abs(found.fun / (1.5 * s0) - 1) < 1e-9

# --- Thermal averages by quadrature ---
P_quad = average(prob, T0)
P_sd = steepest(T0)
assert abs(P_quad / (P_sd * (1 + 5 / (18 * s0))) - 1) < 5e-3


def scaled_defect(s):
    """s times the relative error of the leading Gaussian estimate."""
    u, w = nodes(0.0, 5.0, 800)
    val = s * np.sum(w * u * np.exp(-s * (u**2 / 2 + 1 / u - 1.5)))
    return s * (val / np.sqrt(2 * pi * s / 3) - 1)


defect = scaled_defect(200.0)
assert abs(defect - 5 / 18) < 5e-3

# Cooling by a factor 8 doubles T^(-1/3), for either speed weight
for power in (1, 2):
    change = np.log(average(prob, T0 / 8, power) / average(prob, T0, power))
    assert abs(change - 0.5 * power * np.log(2) + 1.5 * s0) < 0.05

# Sphere collisions: uniform squared impact parameter, 3D flux of speeds
v3, w3 = nodes(0.0, 5 * vs, 400)
c2, wc = nodes(0.0, 1.0, 400)
inner = prob(v3[:, None] * np.sqrt(c2)[None, :]) @ wc
flux3 = 0.5 * (mu / kT)**2 * v3**3 * np.exp(-mu * v3**2 / (2 * kT))
P_sphere = np.sum(w3 * flux3 * inner)
assert abs(P_sphere / P_quad - 1) < 1e-4


# --- Quantum relative motion: first-order probability by Numerov ---
def quantum_prob(E, h=0.002, reach=32.0, V_start=15 * eV):
    n = len(E)
    energies = np.concatenate([E, E + quantum])
    k = np.sqrt(2 * mu * energies) / hbar
    scale = 2 * mu * L**2 / hbar**2
    V = V_start * np.exp(-h * np.arange(int(reach / h) + 1))
    old, now = np.zeros(2 * n), np.full(2 * n, 1e-30)
    f_old = 1 - h**2 * scale * (V[0] - energies) / 12
    f_now = 1 - h**2 * scale * (V[1] - energies) / 12
    total = V[1] * now[:n] * now[n:]
    for Vn in V[2:]:
        f_new = 1 - h**2 * scale * (Vn - energies) / 12
        new = ((12 - 10 * f_now) * now - f_old * old) / f_new
        old, now, f_old, f_now = now, new, f_now, f_new
        total += Vn * now[:n] * now[n:]
    kh = k * L * h
    amp = np.sqrt(now**2 + ((now * np.cos(kh) - old) / np.sin(kh))**2)
    element = total * h * L / (amp[:n] * amp[n:]) * q0 * lam / L
    element *= 2 * mu / (pi * hbar**2) / np.sqrt(k[:n] * k[n:])
    return 4 * pi**2 * element**2


E, wE = nodes(0.002 * eV, 3.0 * eV, 100)
PE = quantum_prob(E)
v_mean = 0.5 * (np.sqrt(2 * E / mu) + np.sqrt(2 * (E + quantum) / mu))
used = E > 0.05 * eV
mean_speed_error = np.max(abs(PE[used] / prob(v_mean[used]) - 1))
assert mean_speed_error < 5e-3


def quantum_average(T):
    return np.sum(wE * PE * np.exp(-E / (kB * T))) / (kB * T)


P_qm = quantum_average(T0)
ratio_x = quantum / kT
factor_est = np.exp(ratio_x / 2 - ratio_x**2 / (8 * s0))
assert abs(P_qm / P_quad / factor_est - 1) < 0.02


def slope(function):
    """Local -d ln<P>/d(T^(-1/3)) around T0."""
    a, b = 0.98 * T0, 1.02 * T0
    return -np.log(function(a) / function(b)) / (a**(-1/3) - b**(-1/3))


B = 1.5 * s0 * T0**(1 / 3)
B_cl = slope(lambda T: average(prob, T))
B_qm = slope(quantum_average)
assert abs(B_cl / (B - 0.5 * T0**(1 / 3)) - 1) < 0.01

# --- Sizes of neglected effects ---
P_sat = average(lambda v: prob(v) * np.exp(-prob(v)), T0)
P_well = average(lambda v: prob(np.sqrt(v**2 + 2 * well / mu)), T0)
P_long = average(lambda v: prob(v, 1.1 * L), T0)
cosines, wcos = nodes(-1.0, 1.0, 20)
orientation = 0.5 * np.sum(wcos * cosines**2)

# --- Collision rate and lifetime of the excited level ---
density = pressure_torr * const.torr / kT
mean_speed = np.sqrt(8 * kT / (pi * mu))
rate = density * pi * diameter**2 * mean_speed
E_star = 0.5 * mu * vs**2

print(f"vibrational quantum        {quantum/eV:.3f} eV")
print(f"angular frequency          {omega:.4e} rad/s")
print(f"repulsion range L          {L*1e9:.3f} nm")
print(f"relative mass              {mu/amu:.1f} u")
print(f"oscillator mass            {m/amu:.1f} u")
print(f"stretch share lam          {lam:.2f}")
print(f"temperature                {T0:.0f} K")
print(f"thermal energy kT          {kT/eV:.5f} eV")
print(f"2 pi omega L               {2*pi*omega*L:.4e} m/s")
print(f"prefactor 4C               {4*prob(vs)*np.sinh(pi*omega*L/vs)**2:.1f}")
print(f"stationary speed v*        {vs:.1f} m/s")
print(f"mean thermal speed         {mean_speed:.1f} m/s")
print(f"energy at v*               {E_star/eV:.4f} eV")
print(f"flux fraction above v*     {np.exp(-E_star/kT):.3e}")
print(f"parameter s                {s0:.4f}")
print(f"exponent 3s/2              {1.5*s0:.4f}")
print(f"slope constant B           {B:.2f} K^(1/3)")
print(f"P(v*) formula              {prob(vs):.4e}")
print(f"P(v*) integrated dynamics  {P_dyn:.4e}")
print(f"P(4000 m/s) first order    {w_fast:.4e}")
print(f"P(4000 m/s) dynamics       {P_fast:.4e}")
print(f"<P> steepest descent       {P_sd:.4e}")
print(f"<P> with 5/(18s) term      {P_sd*(1+5/(18*s0)):.4e}")
print(f"<P> quadrature             {P_quad:.4e}")
print(f"<P> sphere double integral {P_sphere:.4e}")
print(f"s*(relative error), s=200  {defect:.4f} (5/18 = {5/18:.4f})")
for T in (500.0, 1000.0, 1500.0):
    print(f"T={T:.0f} K: s={s_of(T):.3f}, descent {steepest(T):.3e}, "
          f"quadrature {average(prob, T):.3e}")
print(f"<P> quantum motion         {P_qm:.4e}")
print(f"quantum/classical <P>      {P_qm/P_quad:.4f}")
print(f"estimate of that ratio     {factor_est:.4f}")
print(f"exp(quantum/2kT) alone     {np.exp(ratio_x/2):.4f}")
print(f"mean-speed rule, max error {mean_speed_error:.1e}")
print(f"local slope, classical     {B_cl:.2f} K^(1/3)")
print(f"local slope, quantum       {B_qm:.2f} K^(1/3)")
print(f"saturation factor in <P>   {P_sat/P_quad:.4f}")
print(f"full/linear coupling at v* {P_full/P_dyn:.4f}")
print(f"well depth assumed         {well/eV:.3f} eV")
print(f"well factor, speed only    {P_well/P_quad:.4f}")
print(f"orientation factor         {orientation:.4f}")
print(f"factor for L + 10 percent  {P_long/P_quad:.4f}")
print(f"pressure                   {pressure_torr:.1f} Torr")
print(f"collision diameter         {diameter*1e9:.2f} nm")
print(f"collision rate             {rate:.4e} 1/s")
print(f"lifetime, classical <P>    {1e3/(rate*P_quad):.3f} ms")
print(f"lifetime, quantum <P>      {1e3/(rate*P_qm):.3f} ms")
print("all good")
```

Output:

```
vibrational quantum        0.200 eV
angular frequency          3.0385e+14 rad/s
repulsion range L          0.020 nm
relative mass              15.0 u
oscillator mass            8.0 u
stretch share lam          0.50
temperature                1000 K
thermal energy kT          0.08617 eV
2 pi omega L               3.8183e+04 m/s
prefactor 4C               1062.5
stationary speed v*        2766.1 m/s
mean thermal speed         1188.1 m/s
energy at v*               0.5948 eV
flux fraction above v*     1.006e-03
parameter s                13.8039
exponent 3s/2              20.7058
slope constant B           207.06 K^(1/3)
P(v*) formula              1.0749e-03
P(v*) integrated dynamics  1.0737e-03
P(4000 m/s) first order    7.5976e-02
P(4000 m/s) dynamics       7.0417e-02
<P> steepest descent       5.8132e-06
<P> with 5/(18s) term      5.9302e-06
<P> quadrature             5.9286e-06
<P> sphere double integral 5.9286e-06
s*(relative error), s=200  0.2775 (5/18 = 0.2778)
T=500 K: s=17.392, descent 3.001e-08, quadrature 3.048e-08
T=1000 K: s=13.804, descent 5.813e-06, quadrature 5.929e-06
T=1500 K: s=12.059, descent 7.445e-05, quadrature 7.615e-05
<P> quantum motion         1.7910e-05
quantum/classical <P>      3.0209
estimate of that ratio     3.0394
exp(quantum/2kT) alone     3.1914
mean-speed rule, max error 4.2e-07
local slope, classical     202.25 K^(1/3)
local slope, quantum       170.11 K^(1/3)
saturation factor in <P>   0.9932
full/linear coupling at v* 0.5513
well depth assumed         0.010 eV
well factor, speed only    1.1230
orientation factor         0.3333
factor for L + 10 percent  0.3207
pressure                   10.0 Torr
collision diameter         0.35 nm
collision rate             4.4152e+07 1/s
lifetime, classical <P>    3.820 ms
lifetime, quantum <P>      1.265 ms
all good
```
